# Excitonic insulator across the BCS–BEC crossover in two dimensions

## Premises and conventions

Two parabolic bands of equal mass $m$ have the energies $\pm\xi_k$, with

$$
\xi_k=\varepsilon_k+\frac{E_g}{2},\qquad \varepsilon_k=\frac{\hbar^2k^2}{2m}.
$$

The wavevector $\mathbf k$ is measured from the extremum of each band, so the two extrema may lie at different points of the Brillouin zone. $E_g>0$ is a band gap and $E_g<0$ a band overlap of size $|E_g|$. The system is neutral and at zero temperature.

Let $c_{\mathbf k}$ and $v_{\mathbf k}$ annihilate conduction and valence electrons. Electron and hole operators are $e_{\mathbf k}=c_{\mathbf k}$ and $h^\dagger_{-\mathbf k}=v_{\mathbf k}$. Since $-\xi_k v^\dagger_{\mathbf k}v_{\mathbf k}=-\xi_k+\xi_k h^\dagger_{-\mathbf k}h_{-\mathbf k}$, an electron and a hole each cost $\xi_k$. Measured from the filled valence band, the Hamiltonian is

$$
H=\sum_{\mathbf k}\xi_k\left(e^\dagger_{\mathbf k}e_{\mathbf k}+h^\dagger_{\mathbf k}h_{\mathbf k}\right)-g\int d^2r\,\psi_e^\dagger\psi_h^\dagger\psi_h\psi_e,\qquad g>0 .
$$

The further premises are these.

- $E_g$ includes the energy shift that the filled valence band gives to a conduction electron.
- $H$ conserves the numbers of electrons and holes separately.
- Each electron flavour (spin or valley) attracts one hole flavour. All densities below are per flavour, meaning per such matched pair of species.
- The fields contain states with $\varepsilon_k<\Lambda$. The limit $\Lambda\to\infty$ is taken at fixed exciton binding energy $E_B$, and states of bounded density are compared.
- The ground state is sought among product states of zero-momentum pairs. This is the mean-field premise.

With area $A$, sums become integrals through the density of states per flavour,

$$
\frac1A\sum_{\mathbf k}\to N_0\int_0^\Lambda d\varepsilon,\qquad N_0=\frac{m}{2\pi\hbar^2}.
$$

## The exciton fixes the coupling

One electron–hole pair at rest has the state $\sum_{\mathbf k}\varphi_{\mathbf k}e^\dagger_{\mathbf k}h^\dagger_{-\mathbf k}|0\rangle$, where $|0\rangle$ is the filled valence band. Its energy is written $E_g-E_B$, so $E_B>0$ is the binding energy relative to a free pair. The Schrödinger equation reads

$$
(2\varepsilon_k+E_g)\varphi_{\mathbf k}-\frac gA\sum_{\mathbf k'}\varphi_{\mathbf k'}=(E_g-E_B)\varphi_{\mathbf k}.
$$

Hence $\varphi_{\mathbf k}\propto 1/(2\varepsilon_k+E_B)$. Summing over $\mathbf k$ and dividing by the common factor $\sum\varphi$ gives

$$
\frac1g=N_0\int_0^\Lambda\frac{d\varepsilon}{2\varepsilon+E_B}=\frac{N_0}{2}\ln\left(1+\frac{2\Lambda}{E_B}\right). \tag{1}
$$

At fixed $E_B$ the coupling $g$ therefore tends to zero, as an inverse logarithm, when $\Lambda\to\infty$.

## Energy of the paired state

The trial state is

$$
|\Psi\rangle=\prod_{\mathbf k}\left(\cos\theta_k+\sin\theta_k\,e^\dagger_{\mathbf k}h^\dagger_{-\mathbf k}\right)|0\rangle .
$$

Its pair density $n$ and pair amplitude $F$ are

$$
n=\frac1A\sum_{\mathbf k}\sin^2\theta_k,\qquad
F=\langle\psi_h\psi_e\rangle=\frac1A\sum_{\mathbf k}\sin\theta_k\cos\theta_k .
$$

Wick's theorem applies to this product state and gives $\langle\psi_e^\dagger\psi_h^\dagger\psi_h\psi_e\rangle=n^2+F^2$. The energy per area is

$$
\mathcal E=\frac1A\sum_{\mathbf k}2\xi_k\sin^2\theta_k-gF^2-gn^2 .
$$

The last term vanishes as $\Lambda\to\infty$, because $g\to0$ at bounded $n$. So does the shift $-gn$ that it gives to each particle energy. The term $gF^2$ must be kept: $F$ grows with $\Lambda$, and $gF$ will turn out finite.

To minimise, introduce a real number $\Delta\ge0$ through the identity

$$
-gF^2=\min_{\Delta}\left(\frac{\Delta^2}{g}-2\Delta F\right),
$$

which follows from $\Delta^2/g-2\Delta F=(\Delta-gF)^2/g-gF^2$. The minimum lies at $\Delta=gF$. The common phase of all pairs is free, because electron and hole numbers are conserved, and is chosen so that $F\ge0$. A relative phase between different $\mathbf k$ would lower $F$ and raise the energy.

The two minimisations may be done in either order. At fixed $\Delta$, each $\mathbf k$ contributes

$$
2\xi_k\sin^2\theta_k-\Delta\sin2\theta_k=\xi_k-\left(\xi_k\cos2\theta_k+\Delta\sin2\theta_k\right).
$$

The bracket is the scalar product of $(\xi_k,\Delta)$ with a unit vector. Its maximum is

$$
E_k=\sqrt{\xi_k^2+\Delta^2},\qquad\text{at}\quad \cos2\theta_k=\frac{\xi_k}{E_k},\quad \sin2\theta_k=\frac{\Delta}{E_k}. \tag{2}
$$

What remains is a function of $\Delta$ alone,

$$
\Omega(\Delta)=N_0\int_0^\Lambda d\varepsilon\,(\xi-E)+\frac{\Delta^2}{g}. \tag{3}
$$

## Evaluation of the integral

Write $a=E_g/2$ and $W=\sqrt{a^2+\Delta^2}$, the value of $E_k$ at $k=0$. With $\xi=\varepsilon+a$ as the variable, an antiderivative is

$$
\int(\xi-E)\,d\xi=\frac12\left[\xi^2-\xi E-\Delta^2\ln(\xi+E)\right].
$$

At the upper limit $\xi^2-\xi E\to-\Delta^2/2$ and $\ln(\xi+E)-\ln(2\Lambda)\to0$. At the lower limit $\xi=a$ and $E=W$. Equation (1) supplies $\Delta^2/g$, with $\ln(1+2\Lambda/E_B)-\ln(2\Lambda/E_B)\to0$. The terms in $\ln(2\Lambda)$ cancel, and

$$
\Omega(\Delta)=\frac{N_0}{2}\left[-\frac{\Delta^2}{2}-a^2+aW+\Delta^2\ln\frac{a+W}{E_B}\right]. \tag{4}
$$

Now differentiate with respect to $\Delta^2$, using $dW/d\Delta^2=1/(2W)$ and $\Delta^2=(W-a)(W+a)$:

$$
\frac{d\Omega}{d\Delta^2}=\frac{N_0}{2}\left[-\frac12+\frac{a}{2W}+\ln\frac{a+W}{E_B}+\frac{W-a}{2W}\right]
=\frac{N_0}{2}\ln\frac{a+W}{E_B}. \tag{5}
$$

## Order parameter and condition for order

The quantity $a+W$ rises monotonically with $\Delta$ and without bound. Its value at $\Delta=0$ is $a+|a|$, which equals $E_g$ for $E_g>0$ and zero for $E_g\le0$. Equation (5) then leaves two cases.

- If $E_g\ge E_B$, the derivative is positive for every $\Delta>0$. The minimum is at $\Delta=0$, and there is no order.
- If $E_g<E_B$, the derivative is negative at small $\Delta>0$ and changes sign once. The minimum is unique and has $\Delta>0$.

In the second case the minimum satisfies $a+W=E_B$, so

$$
W=E_B-\frac{E_g}{2}. \tag{6}
$$

Squaring and subtracting $a^2=E_g^2/4$ gives

$$
\boxed{\Delta^2=E_B(E_B-E_g),\qquad E_g<E_B.} \tag{7}
$$

The same condition follows from $\Delta=gF$ with equation (2), which is the gap equation

$$
\frac1g=N_0\int_0^\Lambda\frac{d\varepsilon}{2E}.
$$

Subtracting equation (1) from it removes the cutoff and returns $\ln[(a+W)/E_B]=0$.

## Pair density and energy gain

Equation (2) gives $\sin^2\theta_k=\tfrac12(1-\xi_k/E_k)$. The integrand of $n$ has the antiderivative $\tfrac12(\xi-E)$, which vanishes at infinity. Thus

$$
n=\frac{N_0}{2}\int_a^\infty d\xi\left(1-\frac{\xi}{E}\right)=\frac{N_0}{2}(W-a).
$$

With equation (6), $W-a=E_B-E_g$, and

$$
\boxed{n=\frac{m(E_B-E_g)}{4\pi\hbar^2}\quad\text{per flavour}.} \tag{8}
$$

Inserting equations (6) and (7) in equation (4) gives the energy per area and flavour,

$$
\Omega_{\min}=-\frac{N_0}{4}(E_B-E_g)^2. \tag{9}
$$

Its derivative with respect to $E_g$ is $n$, as the Hellmann–Feynman theorem requires, since $E_g$ multiplies the number of pairs in $H$.

The unpaired state has $\Omega(0)=0$ for $E_g\ge0$ and $\Omega(0)=-N_0E_g^2/4$ for $E_g<0$. For an overlap the energy gained by pairing is therefore

$$
\Omega(0)-\Omega_{\min}=\frac{N_0}{4}E_B\left(E_B+2|E_g|\right). \tag{10}
$$

## Single-particle gap

In the original band operators the mean-field Hamiltonian at each $\mathbf k$ is

$$
\begin{pmatrix}\xi_k&-\Delta\\-\Delta&-\xi_k\end{pmatrix}
$$

in the basis $(c_{\mathbf k},v_{\mathbf k})$. Its trace is zero and its determinant is $-E_k^2$, so the new bands are $\pm E_k$. The trial state fills the lower one. Moving an electron to the upper band, with any change of wavevector, costs at least $E_{\rm gap}=2\min_kE_k$.

For $E_g\ge0$, $\xi_k$ is nonnegative and increases with $k$. The minimum is at $k=0$, where $E_k=W$. For $E_g<0$, $\xi_k$ vanishes on the ring

$$
k_0=\frac{\sqrt{m|E_g|}}{\hbar}, \tag{11}
$$

and the minimum is $\Delta$. Hence

$$
\boxed{E_{\rm gap}=\begin{cases}2E_B-E_g,&0\le E_g<E_B,\\[2pt]2\Delta=2\sqrt{E_B(E_B-E_g)},&E_g<0.\end{cases}} \tag{12}
$$

At $E_g=0$ both forms equal $2E_B$ and both have slope $-1$ in $E_g$. The second derivative jumps from $-1/(2E_B)$ on the overlap side to zero on the gap side. The ground-state energy (9) is a polynomial in $E_g$ through this point. The minimum moves from a ring to $k=0$ without a phase transition of the mean-field ground state.

## Size of the pairs

The pair amplitude in $\mathbf k$ space is $F_k=\sin\theta_k\cos\theta_k=\Delta/(2E_k)$. Its Fourier transform depends on the electron–hole separation $\mathbf r$. By Parseval's theorem the mean square separation is

$$
\langle r^2\rangle=\frac{\int d^2k\,|\nabla_{\mathbf k}F_k|^2}{\int d^2k\,F_k^2}.
$$

Here $dF/d\varepsilon=-\Delta\xi/(2E^3)$ and $|\nabla_{\mathbf k}\varepsilon|^2=2\hbar^2\varepsilon/m$, so

$$
\langle r^2\rangle=\frac{2\hbar^2}{m}\,
\frac{\displaystyle\int_a^\infty d\xi\,(\xi-a)\,\xi^2/E^6}{\displaystyle\int_a^\infty d\xi/E^2}. \tag{13}
$$

Define the angle $\chi=\pi/2-\arctan(a/\Delta)$, which lies between $0$ and $\pi$. The denominator is $\chi/\Delta$. The two parts of the numerator are

$$
\int_a^\infty\frac{\xi^3d\xi}{E^6}=\frac{2a^2+\Delta^2}{4W^4},\qquad
\int_a^\infty\frac{\xi^2d\xi}{E^6}=\frac{\chi}{8\Delta^3}-\frac{a(a^2-\Delta^2)}{8\Delta^2W^4}.
$$

The first follows with $\xi^2$ as the variable. The second follows from the antiderivative

$$
\frac{\xi(\xi^2-\Delta^2)}{8\Delta^2E^4}+\frac{1}{8\Delta^3}\arctan\frac{\xi}{\Delta}.
$$

Subtract $a$ times the second from the first. The rational terms combine through $a^4+3a^2\Delta^2+2\Delta^4=W^2(a^2+2\Delta^2)$, which yields

$$
\langle r^2\rangle=\frac{\hbar^2}{4m\Delta^2}\left[\frac{\Delta}{\chi}\,\frac{a^2+2\Delta^2}{a^2+\Delta^2}-a\right]. \tag{14}
$$

## The two ends of the crossover

A useful measure of overlap between pairs is $k_n\sqrt{\langle r^2\rangle}$, where $k_n=\sqrt{4\pi n}$ is the Fermi wavevector of a free gas of density $n$ per flavour. From equation (8), $k_n^2=m(E_B-E_g)/\hbar^2$.

**Dilute excitons, $E_g\to E_B$ from below.** Here $\Delta\to0$ and $a\to E_B/2$. With $x=\Delta/a$, one has $\chi=\arctan x$ and $1/\chi=(1+x^2/3+\dots)/x$. The square bracket in equation (14) becomes $a(4x^2/3+\dots)$, so

$$
\langle r^2\rangle\to\frac{\hbar^2}{3ma}=\frac{2\hbar^2}{3mE_B}.
$$

This is the mean square separation in a single exciton, as $\varphi_{\mathbf k}\propto1/(2\varepsilon_k+E_B)$ gives directly. Since $n\to0$, the product $k_n\sqrt{\langle r^2\rangle}$ vanishes: the pairs are far apart compared with their size. This is the BEC end. The order parameter vanishes as $(E_B-E_g)^{1/2}$ and the density vanishes linearly. The gap tends to $E_B$, the band gap at the transition.

The energy at given density follows from equation (9) by a Legendre transformation. Removing the term $E_gn$ gives

$$
\Omega_{\min}-E_gn=-E_Bn+\frac{n^2}{N_0}.
$$

The first term is the binding energy of $n$ excitons per area. The second is a mean-field repulsion $\tfrac12 g_{\rm x}n^2$ with $g_{\rm x}=2/N_0=4\pi\hbar^2/m$.

**Large overlap, $-E_g\gg E_B$.** Equation (7) becomes $\Delta\simeq\sqrt{E_B|E_g|}$. For $E_B\ll\Lambda$, equation (1) gives $E_B\simeq2\Lambda e^{-2/(N_0g)}$, hence

$$
\Delta\simeq\sqrt{2\Lambda|E_g|}\;e^{-1/(N_0g)},
$$

the BCS dependence on the coupling. In equation (14) $\chi\to\pi$ and $\Delta/|a|\to0$, so $\langle r^2\rangle\to\hbar^2/(8mE_B)$ and

$$
k_n^2\langle r^2\rangle\to\frac{|E_g|}{8E_B}.
$$

The overlap between pairs grows without bound. At fixed $E_B$ this growth comes from the rising density.

## Numerical illustration: a model for monolayer 1T-TiSe₂

Take a model semimetal for monolayer 1T-TiSe₂, with one valence and one conduction valley of a single flavour and a band overlap of 0.1 eV, so $E_g=-$0.1 eV. The mass $m=$ 0.5 $m_e$, with $m_e$ the free-electron mass, and the exciton binding energy $E_B=$ 20 meV are assumed parameters. The results belong to this model and are not measured properties of the compound.

Since $E_g<0<E_B$, the model is ordered. The equations above give the following values.

| Quantity | Equation | Value |
|---|---|---|
| Order parameter $\Delta$ | (7) | 49.0 meV |
| Single-particle gap $2\Delta$ | (12) | 98.0 meV |
| Pair density $n$ per flavour | (8) | 6.27 × 10¹² cm⁻² |
| Radius $k_0$ of the ring of minimum gap | (11) | 0.810 nm⁻¹ |
| Energy gain per area and flavour | (10) | 1.15 meV nm⁻² |
| Root-mean-square pair size | (14) | 1.13 nm |
| Overlap measure $k_n\sqrt{\langle r^2\rangle}$ | (8), (14) | 1.01 |

The minimum gap lies on a ring, as on the BCS side of $E_g=0$. The overlap measure lies between one half and two, so the pair size is comparable with $1/k_n$, and the model sits inside the crossover rather than at either end.